# Barycentric Møller-Plesset and Epstein-Nesbet corrections to a selected CI energy: verification in Python

```python
# Result under test: for a reference Psi0 = lowest eigenvector of H in a selected
# determinant space S, with energy E0, the second-order correction is
#     E2 = - sum_a b_a^2 / gap_a,   b_a = <a|H|Psi0>,  a outside S,
# gap_a (MPB) = sum_p eps_p (n_p of a - n_p of Psi0)   barycentric Moller-Plesset
# gap_a (EN)  = H_aa - E0                              Epstein-Nesbet
# Its error obeys a two-sided bound, tested against full CI.
# Error = E0 + E2 - E_FCI: negative means overshoot.
# System: pi electrons of s-trans butadiene, sigma electrons frozen, 6-31G.
import numpy as np
from scipy.linalg import eigh
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components
from pyscf import gto, scf, mcscf, mp, fci, ao2mo
from pyscf.fci import cistring, spin_op

# ---------- molecule, Hartree-Fock, pi-space integrals ----------
R_DOUBLE, R_SINGLE, R_CH = 1.34, 1.46, 1.09      # angstrom, all angles 120 deg


def unit(deg):
    return np.array([np.cos(np.radians(deg)), np.sin(np.radians(deg)), 0.0])


c_inner = np.array([-R_SINGLE / 2, 0.0, 0.0])
c_outer = c_inner + R_DOUBLE * unit(120)
half = [("C", c_inner), ("C", c_outer), ("H", c_inner + R_CH * unit(240)),
        ("H", c_outer + R_CH * unit(180)), ("H", c_outer + R_CH * unit(60))]
atoms = [(s, tuple(r)) for s, r in half] + [(s, tuple(-r)) for s, r in half]
mol = gto.M(atom=atoms, basis="6-31g", unit="Angstrom", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-12
mf.kernel()
assert mf.converged

is_pz = np.array(["pz" in label for label in mol.ao_labels()])
is_pi = np.abs(mf.mo_coeff[~is_pz]).max(axis=0) < 1e-6
pi = np.where(is_pi)[0]
norb, nelec = len(pi), (2, 2)
assert norb == 8 and mf.mo_occ[pi].sum() == 4
sigma_occ = np.where(~is_pi & (mf.mo_occ > 0))[0]
sigma_vir = np.where(~is_pi & (mf.mo_occ == 0))[0]
mo = mf.mo_coeff[:, np.concatenate([sigma_occ, pi, sigma_vir])]
cas = mcscf.CASCI(mf, norb, 4)
h1, e_core = cas.get_h1eff(mo)
eri = ao2mo.restore(1, cas.get_h2eff(mo), norb)
eps = mf.mo_energy[pi]

# ---------- full Hamiltonian matrix over determinants ----------
nstr = cistring.num_strings(norb, 2)
strings = [int(cistring.addr2str(norb, 2, k)) for k in range(nstr)]
occ_str = np.array([[(s >> p) & 1 for p in range(norb)] for s in strings])
ndet_all = nstr * nstr
h2e = fci.direct_spin1.absorb_h1e(h1, eri, norb, nelec, 0.5)
H_all = np.zeros((ndet_all, ndet_all))
for k in range(ndet_all):
    v = np.zeros(ndet_all)
    v[k] = 1.0
    H_all[:, k] = fci.direct_spin1.contract_2e(
        h2e, v.reshape(nstr, nstr), norb, nelec).ravel()
assert np.abs(H_all - H_all.T).max() < 1e-10
H_all = 0.5 * (H_all + H_all.T)

# keep the symmetry block that contains the Hartree-Fock determinant (index 0)
block = connected_components(csr_matrix(np.abs(H_all) > 1e-7), directed=False)[1]
keep = np.where(block == block[0])[0]
H = H_all[np.ix_(keep, keep)]
ndet = len(keep)
diag = np.diag(H).copy()
occ_a, occ_b = occ_str[keep // nstr], occ_str[keep % nstr]
occ = occ_a + occ_b
F = occ @ eps                                    # one-electron determinant energies
config = np.unique(occ, axis=0, return_inverse=True)[1].ravel()
assert abs(diag[0] + e_core - mf.e_tot) < 1e-8


def lowest(matrix):
    w, u = eigh(matrix, subset_by_index=[0, 0])
    return w[0], u[:, 0]


E_fci, psi_fci = lowest(H)


def embed(vec):
    full = np.zeros(ndet_all)
    full[keep] = vec / np.linalg.norm(vec)
    return full.reshape(nstr, nstr)


def spin_squared(vec):
    return spin_op.spin_square0(embed(vec), norb, nelec)[0]


def reference(sel):
    e0, c = lowest(H[np.ix_(sel, sel)])
    psi = np.zeros(ndet)
    psi[sel] = c
    return e0, psi


def correction(sel, e0, psi, kind):
    """gaps, first-order vector, second- and third-order energies"""
    b = H @ psi
    gap = F - psi**2 @ F if kind == "MPB" else diag - e0
    x = np.zeros(ndet)
    x[~sel] = -b[~sel] / gap[~sel]
    e2 = b @ x
    e3 = x @ H @ x - e0 * (x @ x) + e2
    return gap, x, e2, e3


def series_from_eigenvalues(sel, kind):
    """orders 2 and 3 of the lowest eigenvalue of H0 + lam*(H - H0)"""
    w, u = eigh(H[np.ix_(sel, sel)])
    level = (u**2).T @ F[sel] if kind == "MPB" else w
    H0 = np.diag(F if kind == "MPB" else diag)
    H0[np.ix_(sel, sel)] = (u * level) @ u.T
    step, k = 0.02, np.arange(-3, 4)
    vals = [eigh(H0 + step * j * (H - H0), eigvals_only=True,
                 subset_by_index=[0, 0])[0] for j in k]
    coef = np.linalg.solve(np.vander(k.astype(float), 7, increasing=True), vals)
    return coef[2] / step**2, coef[3] / step**3


# ---------- gap difference for double excitations from Hartree-Fock ----------
def anti(p, q):
    value = eri[p[0], p[0], q[0], q[0]]
    return value - (eri[p[0], q[0], q[0], p[0]] if p[1] == q[1] else 0.0)


n_doubles = n_smaller = 0
for d in range(ndet):
    change = [(p, s, o[d, p] - o[0, p]) for s, o in enumerate((occ_a, occ_b))
              for p in range(norb)]
    holes = [(p, s) for p, s, c in change if c == -1]
    parts = [(p, s) for p, s, c in change if c == 1]
    if len(holes) != 2:
        continue
    shift = anti(*holes) + anti(*parts) - sum(anti(i, a) for i in holes for a in parts)
    assert abs(diag[d] - diag[0] - (F[d] - F[0] + shift)) < 1e-7
    n_doubles += 1
    n_smaller += shift < 0
pair = np.where((occ[:, 0] == 2) & (occ[:, 2] == 2))[0][0]   # HOMO^2 -> LUMO^2

# ---------- nested selections ----------
mEh = 1e3
table, detail, spin_lines = [], [], []
sel = np.zeros(ndet, bool)
sel[0] = True
for target in (1, 6, 12, 25, 50, 100, 200, 300):
    if sel.sum() < target:                       # add whole configurations
        e0, psi = reference(sel)
        gap, x, _, _ = correction(sel, e0, psi, "EN")
        gain = np.bincount(config, weights=gap * x**2 * (~sel))
        for c in np.argsort(-gain):
            if sel.sum() >= target:
                break
            sel |= config == c
    e0, psi = reference(sel)
    dE = E_fci - e0
    assert abs(spin_squared(psi)) < 1e-7
    occupation = np.diag(fci.direct_spin1.make_rdm1(embed(psi), norb, nelec))
    assert abs(occupation @ eps - psi**2 @ F) < 1e-9
    z = psi_fci / (psi @ psi_fci)
    row, info = [int(sel.sum()), -dE * mEh], [int(sel.sum())]
    for kind in ("MPB", "EN"):
        gap, x, e2, e3 = correction(sel, e0, psi, kind)
        assert gap[~sel].min() > 0
        lower = -dE - gap[~sel] @ z[~sel]**2
        upper = e3 - dE * (x @ x)
        assert lower - 1e-10 <= dE - e2 <= upper + 1e-10
        row += [e2 * mEh, (e2 - dE) * mEh, e2 / dE]
        info += [e3 * mEh, lower * mEh, upper * mEh]
        if target == 1:
            spin_lines.append((kind, spin_squared(x)))
        if kind == "MPB":
            assert abs(spin_squared(x)) < 1e-7   # equal gaps keep the spin pure
            if target == 1:
                frozen = [int(k) for k in np.where(~is_pi)[0]]
                e_mp2 = mp.MP2(mf, frozen=frozen).kernel()[0]
                assert abs(e2 - e_mp2) < 1e-8
        if target == 25:
            s2, s3 = series_from_eigenvalues(sel, kind)
            assert abs(s2 - e2) < 1e-7 and abs(s3 - e3) < 2e-6
    # with outside determinants coupled to the reference alone EN must overshoot
    out = np.where(~sel)[0]
    arrow = np.diag(np.concatenate([[e0], diag[out]]))
    arrow[0, 1:] = arrow[1:, 0] = (H @ psi)[out]
    arrow_error = e0 + e2 - lowest(arrow)[0]     # e2 is the EN value here
    assert arrow_error < 1e-12
    info += [arrow_error * mEh, (psi**2 @ F - F[0]) * mEh, psi[0]**2]
    table.append(row)
    detail.append(info)
assert spin_lines[1][1] > 1e-6                   # EN first-order state is not pure
deficits = [r[1] for r in table]
assert all(a > b for a, b in zip(deficits, deficits[1:]))
for column in (3, 6):
    assert abs(table[-1][column]) < abs(table[0][column])

# ---------- one closed-shell determinant left out of an otherwise full space ----------
recovered = {"MPB": [], "EN": []}
dressings, deficits_one = [], []
for a in np.where((occ != 1).all(axis=1))[0]:
    if a == 0:
        continue
    inside = np.ones(ndet, bool)
    inside[a] = False
    e0, psi = reference(inside)
    dE = E_fci - e0
    c = psi[inside]
    b = H[a, inside] @ c
    v = H[a, inside] - b * c                     # coupling to excited states of S
    A = H[np.ix_(inside, inside)] - E_fci * np.eye(ndet - 1) + np.outer(c, c)
    dressing = v @ np.linalg.solve(A, v)
    assert abs(dE + b**2 / (diag[a] - E_fci - dressing)) < 1e-11 + 1e-6 * abs(dE)
    for kind in recovered:
        recovered[kind].append(correction(inside, e0, psi, kind)[2] / dE)
    assert (recovered["EN"][-1] < 1) == (dressing > -dE)
    dressings.append(dressing)
    deficits_one.append(-dE)

# ---------- output ----------
print("Butadiene, RHF/6-31G, 4 pi electrons in", norb, "pi orbitals")
print(f"bond lengths C=C, C-C, C-H (angstrom): {R_DOUBLE} {R_SINGLE} {R_CH}")
print(f"RHF total energy (Eh): {mf.e_tot:.6f}")
print(f"pi-space full-CI total energy (Eh): {E_fci + e_core:.6f}")
print("pi orbital energies (Eh):", " ".join(f"{e:.4f}" for e in eps))
print("determinants: all", ndet_all, ", ground-state symmetry", ndet)
print(f"doubles from HF: {n_doubles}, with EN gap below MP gap: {n_smaller}")
print(f"HOMO^2->LUMO^2 gap (Eh): MP {F[pair]-F[0]:.4f}, EN {diag[pair]-diag[0]:.4f}")
print("<S^2> of normalized first-order state, HF reference:",
      ", ".join(f"{k} {abs(s):.2e}" for k, s in spin_lines))
print("Energies in mEh; error = E0+E2-E_FCI; frac = E2/(E_FCI-E0)")
print("   N   E0-E_FCI | MPB: E2     error   frac | EN: E2      error   frac")
for r in table:
    print(f"{r[0]:4d} {r[1]:10.4f} | {r[2]:9.4f} {r[3]:9.4f} {r[4]:6.3f}"
          f" | {r[5]:9.4f} {r[6]:9.4f} {r[7]:6.3f}")
print("Third order and bounds on -(error), mEh")
print("   N | MPB: E3     lower     upper | EN: E3      lower     upper")
for r in detail:
    print(f"{r[0]:4d} | {r[1]:9.4f} {r[2]:9.4f} {r[3]:9.4f}"
          f" | {r[4]:9.4f} {r[5]:9.4f} {r[6]:9.4f}")
print("   N  EN error with couplings to reference only (mEh)  barycentre shift (mEh)  HF weight")
for r in detail:
    print(f"{r[0]:4d} {r[7]:12.5f} {r[8]:12.3f} {r[9]:9.4f}")
print("One closed-shell determinant left out, number of cases:", len(dressings))
for kind, f in recovered.items():
    print(f"{kind}: undershoots in {sum(q < 1 for q in f)} cases, "
          f"frac from {min(f):.3f} to {max(f):.3f}")
print(f"dressing R (mEh): {min(dressings)*mEh:.3f} to {max(dressings)*mEh:.3f}")
print(f"deficit |D| (mEh): {min(deficits_one)*mEh:.5f} to {max(deficits_one)*mEh:.5f}")
print("success")
```

Output:

```
Butadiene, RHF/6-31G, 4 pi electrons in 8 pi orbitals
bond lengths C=C, C-C, C-H (angstrom): 1.34 1.46 1.09
RHF total energy (Eh): -154.860042
pi-space full-CI total energy (Eh): -154.923867
pi orbital energies (Eh): -0.4416 -0.3149 0.1272 0.2490 0.7639 0.8222 0.9027 0.9268
determinants: all 784 , ground-state symmetry 400
doubles from HF: 90, with EN gap below MP gap: 90
HOMO^2->LUMO^2 gap (Eh): MP 0.8841, EN 0.4374
<S^2> of normalized first-order state, HF reference: MPB 2.31e-33, EN 1.58e-05
Energies in mEh; error = E0+E2-E_FCI; frac = E2/(E_FCI-E0)
   N   E0-E_FCI | MPB: E2     error   frac | EN: E2      error   frac
   1    63.8253 |  -35.5782   28.2471  0.557 |  -58.3472    5.4781  0.914
   7    52.4611 |  -35.4233   17.0379  0.675 |  -56.4910   -4.0299  1.077
  17    18.6709 |  -13.5130    5.1579  0.724 |  -17.4075    1.2633  0.932
  25    14.2109 |  -10.2837    3.9271  0.724 |  -13.1619    1.0489  0.926
  51     6.3195 |   -4.9557    1.3638  0.784 |   -6.1238    0.1957  0.969
 104     0.7222 |   -0.5369    0.1853  0.743 |   -0.7132    0.0090  0.988
 205     0.0739 |   -0.0572    0.0167  0.774 |   -0.0741   -0.0002  1.003
 301     0.0117 |   -0.0093    0.0024  0.798 |   -0.0119   -0.0002  1.018
Third order and bounds on -(error), mEh
   N | MPB: E3     lower     upper | EN: E3      lower     upper
   1 |  -14.9363  -64.9272  -13.1761 |   -5.3440  -12.2602   -0.0262
   7 |   -9.2395  -33.2189   -7.7454 |   10.3404   -0.9043   14.6319
  17 |   -3.3761   -8.3844   -3.2424 |   -0.7232   -2.0369   -0.4998
  25 |   -2.5567   -6.3479   -2.4826 |   -0.6352   -1.5696   -0.5131
  51 |   -0.8466   -2.0775   -0.8297 |    0.1271   -0.4113    0.1524
 104 |   -0.1206   -0.2653   -0.1205 |    0.0177   -0.0177    0.0180
 205 |   -0.0120   -0.0223   -0.0120 |    0.0015   -0.0002    0.0015
 301 |   -0.0017   -0.0030   -0.0017 |    0.0004    0.0002    0.0004
   N  EN error with couplings to reference only (mEh)  barycentre shift (mEh)  HF weight
   1     -4.14286        0.000    1.0000
   7     -3.94142       15.509    0.9863
  17     -0.20334       81.416    0.9230
  25     -0.11115       90.243    0.9166
  51     -0.02439      103.498    0.9096
 104     -0.00031      113.468    0.9045
 205     -0.00000      115.871    0.9030
 301     -0.00000      116.159    0.9028
One closed-shell determinant left out, number of cases: 27
MPB: undershoots in 27 cases, frac from 0.492 to 0.877
EN: undershoots in 27 cases, frac from 0.800 to 0.995
dressing R (mEh): 17.982 to 115.637
deficit |D| (mEh): 0.00038 to 13.81757
success
```
